\section*{The Derivative Discontinuity from the GLLB-SC Response Potential}

\section{A gap that the levels do not contain}

An electron is removed from an insulating oxide at the cost of the ionization energy $I$, and an added electron releases the affinity $A$. The separation of the band edges seen by added and removed charge is the fundamental gap $I-A$. A Kohn--Sham calculation for the neutral system supplies something else: a highest occupied level $\varepsilon_H$, a lowest empty level $\varepsilon_L$, and their difference
\begin{equation}
g=\varepsilon_L-\varepsilon_H .
\end{equation}
What is missing from $g$, and can it be found from the orbitals already in hand?

Atomic units are used in the algebra. The system has $N$ electrons in closed shells, with energies $E(N)$, and
\begin{equation}
I=E(N-1)-E(N),\qquad A=E(N)-E(N+1).
\end{equation}
For a fractional electron number the exact ground-state energy is a straight line between neighbouring integers. Its slope is $-I$ just below $N$ and $-A$ just above. In exact Kohn--Sham theory the slope is also the energy of the partly filled level. Hence
\begin{equation}
\varepsilon_H(N-0)=-I,\qquad \varepsilon_L(N+0)=-A .
\label{eq:frontier}
\end{equation}
The density is continuous as $N$ is crossed, and a density fixes its potential up to a constant. The exact potential can therefore jump by a constant $\Delta_{xc}$ and by nothing else. This constant lifts the lowest empty level from $\varepsilon_L$ to $\varepsilon_L+\Delta_{xc}$, so that
\begin{equation}
I-A=g+\Delta_{xc}.
\label{eq:gap}
\end{equation}
A semilocal potential depends smoothly on the density and has no such jump. The GLLB-SC potential has one, because it contains a reference energy tied to the highest occupied level.

\section{Simplest case: the uniform gas fixes the potential}

Let $\epsilon_x$ be the exchange energy per electron. Exchange energy is half the interaction of each electron with its exchange hole, so the potential of the hole itself is $2\epsilon_x$. The rest of the exchange potential, $v_x-2\epsilon_x$, is called the response part.

In a uniform gas with Fermi wave number $k_F=(3\pi^2n)^{1/3}$ one has $\epsilon_x=-3k_F/(4\pi)$. Since $\epsilon_x\propto n^{1/3}$,
\begin{equation}
v_x=\frac{d(n\epsilon_x)}{dn}=\frac43\epsilon_x=-\frac{k_F}{\pi},
\qquad
v_x-2\epsilon_x=-\frac{k_F}{\pi}+\frac{3k_F}{2\pi}=\frac{k_F}{2\pi}.
\end{equation}

The model writes the response part as an orbital average,
\begin{equation}
v_{\rm resp}(\mathbf r)=K\sum_i f_i\sqrt{\varepsilon_r-\varepsilon_i}\,
\frac{|\psi_i(\mathbf r)|^2}{n(\mathbf r)},\qquad
n=\sum_i f_i|\psi_i|^2 ,
\label{eq:resp}
\end{equation}
where $f_i$ counts both spins and $\varepsilon_r$ is the highest occupied level. Only energy differences enter, so a constant added to the potential has no effect on it. The square root gives the right scaling: if all lengths shrink by a factor $\lambda$, kinetic-type energy differences grow as $\lambda^2$, while an exchange potential must grow as $\lambda$.

In the gas every $|\psi_i|^2$ is uniform, and with $x=k/k_F$ the average root is
\begin{equation}
3\int_0^1x^2\sqrt{\frac{k_F^2(1-x^2)}2}\,dx
=\frac{3k_F}{\sqrt2}\int_0^{\pi/2}\sin^2\theta\cos^2\theta\,d\theta
=\frac{3\pi k_F}{16\sqrt2}.
\end{equation}
The substitution was $x=\sin\theta$, and the last integral equals $\pi/16$. Equating $K$ times this average to $k_F/(2\pi)$ gives
\begin{equation}
K=\frac{8\sqrt2}{3\pi^2}=0.3821\ \text{hartree}^{1/2}.
\end{equation}

GLLB-SC takes its remaining pieces from the PBEsol functional. The screening part is $2\epsilon_x+2\epsilon_c$, and the correlation response is $v_c-2\epsilon_c$. The two terms in $\epsilon_c$ cancel, leaving
\begin{equation}
v_{xc}=2\epsilon_x+v_c+v_{\rm resp}.
\label{eq:gllb}
\end{equation}
This is a model potential and is not obtained as the derivative of a known energy. The relations (\ref{eq:frontier}) are thus carried over to it as an assumption, to be judged on an example below.

\section{Crossing the integer}

Just below $N$ the highest occupied level is $\varepsilon_H$. Now place a small charge $\delta$ in $\psi_L$, with the orbitals and levels frozen. The highest level with any occupation is $\varepsilon_L$, however small $\delta$ is, so $\varepsilon_r=\varepsilon_L$ and
\begin{equation}
v_{\rm resp}^{+}(\mathbf r)=K\,
\frac{\sum_i f_i\sqrt{\varepsilon_L-\varepsilon_i}\,|\psi_i|^2
+\delta\sqrt{\varepsilon_L-\varepsilon_L}\,|\psi_L|^2}
{n+\delta|\psi_L|^2}.
\end{equation}
Here $n$ and the sum belong to the $N$-electron system. The new orbital contributes a zero root. At a fixed point with $n>0$, the denominator tends to $n$ as $\delta\to0$. The Hartree potential and the PBEsol terms depend on the density and its derivatives and return to their old values there. What survives is
\begin{equation}
\Delta(\mathbf r)=K\sum_i f_i
\left[\sqrt{\varepsilon_L-\varepsilon_i}-\sqrt{\varepsilon_H-\varepsilon_i}\right]
\frac{|\psi_i(\mathbf r)|^2}{n(\mathbf r)} .
\label{eq:jump}
\end{equation}
The highest occupied orbital, silent before the crossing, now enters with the full root $\sqrt g$.

The limit holds point by point and not uniformly. An empty orbital nearer the vacuum level decays more slowly than the occupied density, so for any finite $\delta$ it dominates sufficiently far outside a molecule. That region recedes as $\delta\to0$.

Unlike the exact jump, $\Delta(\mathbf r)$ depends on position. A number follows by asking how far the lowest empty level moves. With the jump multiplied by a strength $\lambda$, and $\psi_L$ nondegenerate, perturbation theory gives
\begin{equation}
\varepsilon_L(\lambda)=\varepsilon_L+\lambda\langle\psi_L|\Delta|\psi_L\rangle
+\lambda^2\sum_{j\ne L}\frac{|\langle\psi_j|\Delta|\psi_L\rangle|^2}
{\varepsilon_L-\varepsilon_j}+\dots
\label{eq:pt}
\end{equation}
The first-order term at $\lambda=1$ is the orbital expression sought:
\begin{equation}
\boxed{\;
\Delta_{xc}=K\sum_i f_i
\left[\sqrt{\varepsilon_L-\varepsilon_i}-\sqrt{\varepsilon_H-\varepsilon_i}\right]
\int\frac{|\psi_L|^2|\psi_i|^2}{n}\,d^3r .\;}
\label{eq:main}
\end{equation}
A constant jump has $\langle\psi_j|\Delta|\psi_L\rangle=0$ for $j\ne L$, and all higher terms vanish. The corrections therefore measure how far the model departs from a constant.

\subsection*{Limit: one occupied orbital}

For two electrons in one orbital, $n=2|\psi_H|^2$. The density cancels from (\ref{eq:jump}) and $\Delta(\mathbf r)=K\sqrt g$ everywhere. The model jump is then a true constant, as the exact theory demands. It moves all levels together and leaves the density unchanged.

\section{Many orbitals: a weighted average over depth}

Define the depth of each occupied level below the top, and its overlap weight,
\begin{equation}
x_i=\varepsilon_H-\varepsilon_i,\qquad
w_i=f_i\int\frac{|\psi_L|^2|\psi_i|^2}{n}\,d^3r .
\end{equation}
The weights are not negative, and they sum to one because $\sum_if_i|\psi_i|^2=n$ cancels the denominator and leaves the norm of $\psi_L$. Since $\varepsilon_L-\varepsilon_i=g+x_i$,
\begin{equation}
\Delta_{xc}=K\sum_iw_i\left[\sqrt{g+x_i}-\sqrt{x_i}\right]
=K\sum_iw_i\frac{g}{\sqrt{g+x_i}+\sqrt{x_i}} .
\label{eq:depth}
\end{equation}
The second form shows that each term is positive and falls with depth. If $x_{\max}$ is the greatest depth,
\begin{equation}
K\left[\sqrt{g+x_{\max}}-\sqrt{x_{\max}}\right]\le\Delta_{xc}\le K\sqrt g .
\label{eq:bounds}
\end{equation}
The upper bound is reached in the two-electron case. In a crystal the same formulas hold, with $i$ running over bands and wave vectors.

\subsection*{Limit: a closing gap}

Take the uniform gas again and lift its empty states by a small $g$. All overlap weights are then equal, and for depths large compared with $g$ each bracket in (\ref{eq:depth}) becomes $g/(2\sqrt{x_i})$. With $x_i=k_F^2(1-x^2)/2$,
\begin{equation}
\frac{\Delta_{xc}}g\to\frac{3K}{\sqrt2\,k_F}\int_0^1\frac{x^2dx}{\sqrt{1-x^2}}
=\frac{3K}{\sqrt2\,k_F}\,\frac\pi4=\frac{2}{\pi k_F}.
\end{equation}
The discontinuity closes together with the gap, as it should in a metal.

States within about $g$ of the top give the leading correction. There the number of states per unit depth $y$, normalized to one, is $3/k_F^2$, and
\begin{equation}
\int_0^Y\!\left[\sqrt{g+y}-\sqrt y\right]dy
=\frac23\left[(g+Y)^{3/2}-Y^{3/2}-g^{3/2}\right].
\end{equation}
The last term lowers $\Delta_{xc}$ by $2Kg^{3/2}/k_F^2$, a fraction $\pi K\sqrt g/k_F$ of the limiting value. For $n=0.02$ and $g=10^{-6}$ in atomic units, $k_F=0.84$ and this fraction is $0.14\%$. Quadrature of the full expression gives $\Delta_{xc}/g=0.7570$, against the limit $0.7581$: a shortfall of $0.0011$, which the correction, $0.0014\times0.758=0.0011$, accounts for.

\section{A real oxide molecule}

The Mg$_2$O$_2$ ring is small enough to treat with all electrons and to compare with total energies of its ions. The geometry is a planar rhombus with half diagonals of 1.27 angstrom (Mg) and 1.38 angstrom (O), round values that make the bond 1.875 angstrom. The potential (\ref{eq:gllb}) was iterated to self-consistency in the def2-SVPD Gaussian basis. This gives
\begin{equation}
\varepsilon_H=-5.783\ \text{eV},\quad
\varepsilon_L=-2.197\ \text{eV},\quad g=3.586\ \text{eV}.
\end{equation}
By a L\"owdin population, 80\% of the lowest empty orbital sits on magnesium (76\% in the larger def2-TZVPD basis; the share depends on basis and partitioning). PBEsol at the same geometry and basis has a level gap of only 0.94 eV, so most of the increase over PBEsol levels is present here before any jump is added.

The integral (\ref{eq:main}), evaluated on an atom-centred grid, gives
\begin{equation}
\Delta_{xc}=1.999\ \text{eV}\;(0.0735\ \text{hartree}),\qquad
g+\Delta_{xc}=3.586+1.999=5.585\ \text{eV}.
\end{equation}
The digits shown belong to this basis and are kept only to compare numbers computed within it. A finer grid moves them by at most 0.003 eV, but the def2-TZVPD basis gives $\varepsilon_H=-5.70$, $\varepsilon_L=-2.01$, $g=3.69$, $\Delta_{xc}=2.05$ and $g+\Delta_{xc}=5.74$ eV, a shift of 0.15 eV in the gap; the PBEsol level gap becomes 0.99 eV. The bounds (\ref{eq:bounds}) are 0.10 and 3.77 eV. Levels within 10 eV of the top carry 82\% of the weight; the deeper levels carry the rest and contribute less per unit weight.

\subsection*{Does the whole potential jump by this amount?}

The Hartree and GLLB-SC potentials were built twice from their definitions with frozen orbitals: once with charge $\delta$ added to $\psi_L$, and once with $\delta$ removed from $\psi_H$. The difference, averaged in $\psi_L$, departs from 1.999 eV by 0.105 eV at $\delta=10^{-2}$, by 0.0015 eV at $10^{-4}$ and by 0.000015 eV at $10^{-6}$. The last two values scale in proportion to $\delta$. The change of reference energy alone thus accounts for the jump in the limit.

\subsection*{How good is first order?}

Switching the frozen jump fully on and diagonalizing again raises the lowest empty level by 1.977 eV. Iterating the $N$-electron system to self-consistency with $\varepsilon_r=\varepsilon_L$ raises it by 1.957 eV. Higher orders and relaxation together lower the shift by 0.04 eV, or 2\% of the first-order value.

The non-constancy is more visible in another number. Averaged in the highest occupied orbital, the same jump is 2.166 eV, which exceeds the average in $\psi_L$ by 0.17 eV. An exact discontinuity would give equal averages.

\subsection*{Comparison with total energies}

PBEsol total energies of the neutral ring and its two ions, all at the neutral geometry, give
\begin{equation}
I=7.291\ \text{eV},\quad A=1.436\ \text{eV},\quad I-A=5.855\ \text{eV}.
\end{equation}
The first-order GLLB-SC gap lies 0.27 eV, or 5\%, below this estimate. The level gap without the discontinuity lies 2.27 eV below it. The estimate carries the errors of PBEsol and of the finite basis, and is neither exact nor experimental. In def2-TZVPD it becomes 5.88 eV and the difference from the model gap falls to 0.14 eV. The error of the functional is larger: equation-of-motion coupled cluster (CCSD, frozen core) in def2-SVPD gives $I\approx7.4$, $A\approx1.0$ and $I-A\approx6.4$ eV, about 0.85 eV, or 15\%, above the first-order GLLB-SC gap.

The separate levels agree much less well. The model's ionization energy is $-\varepsilon_H=5.783$ eV, too small by 1.51 eV relative to the total-energy value. Its affinity is $-(\varepsilon_L+\Delta_{xc})=0.198$ eV, too small by 1.24 eV. Judged by these total energies, relations (\ref{eq:frontier}) fail for each level. The gap lies closer to the PBEsol estimate because the two displacements largely cancel:
\begin{equation}
1.51-1.24=0.27\ \text{eV}.
\end{equation}
The gap formula needs only the weaker condition that both frontier levels be displaced by a common amount. Measured against the PBEsol estimate in this basis, this molecule meets that condition to 0.27 eV; measured against the coupled-cluster values, only to about 0.85 eV. The result gives no licence to read ionization energies or band alignments with vacuum directly from the levels.

\section{From molecule to oxide film}

For a film, let the overlap weights be spread evenly over a valence band of width $W$. This is an assumption about how the conduction state samples the occupied states. Equation (\ref{eq:depth}) becomes
\begin{equation}
\Delta_{xc}=\frac KW\int_0^W\!\left[\sqrt{g+x}-\sqrt x\right]dx
=\frac{2K}{3W}\left[(g+W)^{3/2}-g^{3/2}-W^{3/2}\right].
\label{eq:band}
\end{equation}
For $W\ll g$, $(g+W)^{3/2}-g^{3/2}\simeq\frac32W\sqrt g$, while $W^{3/2}$ is smaller by a factor of order $\sqrt{W/g}$. The result is $K\sqrt g$, the one-orbital value. For $W\gg g$, the same expansion about $W$ gives $Kg/\sqrt W$: a wide band weakens the jump.

Take $g=2$ eV and $W=5$ eV. With energies in eV, $K$ is multiplied by the square root of 27.21 and becomes $1.993\ \text{eV}^{1/2}$. Then
\begin{equation}
\Delta_{xc}=\frac{2(1.993)}{15}\left[18.52-2.83-11.18\right]
=1.20\ \text{eV},\qquad g+\Delta_{xc}=3.20\ \text{eV}.
\end{equation}
If the even spread is given up but all weight stays inside the band, $\Delta_{xc}$ can lie anywhere from 0.82 to 2.82 eV. The distribution of weight is thus a large uncertainty of this estimate. Oxygen $2s$ states add a further one: an assumed 10\% of the weight at an assumed depth of 18 eV would lower $\Delta_{xc}$ to 1.12 eV.

The result may be set beside amorphous In--Ga--Zn oxide, whose optical gap is roughly 3 eV. The nearness of 3.2 eV is no validation, since $g$ was chosen and not computed for that material, and lattice vibrations, spin--orbit coupling and electron--hole attraction are left out. The estimate also assumes a clean gap, whereas disorder in a real film can leave occupied states above the valence band.

\subsection*{An occupied gap state}

Suppose one localized state is occupied at a height $t<g$ above the band edge. Its overlap weight with an extended $\psi_L$ falls as the inverse of the film volume and can be neglected. Yet it sets the starting reference for the entire film. With the band levels held fixed, the jump becomes
\begin{align}
\Delta_{xc}(t)&=K\left\langle\sqrt{g+x}-\sqrt{t+x}\right\rangle\nonumber\\
&=\Delta_{xc}(0)-K\left\langle\sqrt{t+x}-\sqrt x\right\rangle ,
\end{align}
where the average runs evenly over the valence band. The loss is (\ref{eq:band}) with $g$ replaced by $t$. A tail state at 0.3 eV removes 0.23 eV and leaves 0.97 eV. A defect state at 1.0 eV removes 0.67 eV and leaves 0.53 eV.

The step to the lowest empty level from the gap state itself really is smaller. The separation of the extended band edges, however, should not change throughout a large film because of one distant defect. In this model it does, if $\Delta_{xc}(t)$ is added to the band-edge separation. For that separation the starting reference should be the valence edge of the defect-free network, which has to be identified by the localization of the states above it.

\subsection*{Electrons in the channel}

In a degenerate n-type film at zero temperature, occupied conduction states have already carried $\varepsilon_r$ across the gap. The next electron enters an adjacent level, so the jump on adding it vanishes with the level spacing. The response potential has then risen for valence and conduction states alike. To the extent that this rise is constant in space, it does not change their separation. Equation (\ref{eq:main}) must be applied to the undoped film if the valence-to-conduction gap is wanted.

The sharp reference is itself an idealization at working temperature. For a parabolic band with effective mass $m^*=0.35\,m_e$ and $10^{18}\ \text{cm}^{-3}$ electrons, the zero-temperature filling is
\begin{equation}
\frac{\hbar^2(3\pi^2n_e)^{2/3}}{2m^*}=0.010\ \text{eV},
\end{equation}
below the thermal energy of 0.026 eV at 300 K. This filling assumes free carriers: with an assumed permittivity of 10 the product $n_e^{1/3}a^*$, where $a^*$ is the effective Bohr radius, is about 0.15, below the Mott value of about 0.26, so at zero temperature such electrons would instead be bound to donors or tail states. The occupations are therefore thermally smeared, and the rule that the highest level with any occupation sets $\varepsilon_r$ no longer selects a definite energy. The discontinuity formula belongs to the zero-temperature insulator; thermal carriers have to be added afterwards, with the band edges it supplies.
